# Can compression bring ferroelectricity back in a perovskite?

## Question

I thought I understood why pressure destroys ferroelectricity in a perovskite such as BaTiO$_3$. The off-centre shift of the B ion is favoured by dipolar attraction and opposed by short-range repulsion. On compression the dipolar term grows like an inverse cube of the lattice constant, while the repulsion grows roughly exponentially. Once repulsion has won, further squeezing should only make the cubic phase more stable.

Yet first-principles calculations predict that several perovskites become polar again at much stronger compression, and the explanation given is "electronic". What is wrong with my argument? Can the return be seen in a model simple enough to work through by hand?

## Answer

Your argument is sound for the two terms it contains. It leaves out the third: the electrons rearrange when the ion moves, and this lowers the energy of the shift. If that softening grows fast enough on compression, the cubic phase can lose its stability a second time. Nothing forces this to happen in every perovskite, so the question is one of growth rates.

### What has to change sign

Take a cubic ABO$_3$ crystal with edge $a$, B–O distance $r=a/2$ and volume per cell $V=8r^3$. Shift all B ions by the same $u$, with the A and O ions fixed. Inversion symmetry removes odd powers of $u$ from the energy per cell:

$$W(u)=W(0)+\tfrac12 K u^2+\dots,\qquad K=K_{\rm rep}+K_{\rm dip}+K_{\rm el}.$$

Cubic symmetry makes $K$ the same in every direction. If $K<0$, the cubic phase is unstable against a polar shift. If $K>0$, it is stable against small shifts of this kind; larger shifts need a separate look.

The lattice is static and at zero temperature, and the macroscopic electric field is zero, as in a short-circuited crystal. The algebra is in atomic units; the numbers are in eV and Å.

### The dipolar term

Treat the ions as point charges, with charge $Z$ on B. A rigid shift of the B sublattice leaves its energy with itself unchanged, so only the potential $\Phi$ of the other ions matters. Those ions carry $-Z$ per cell. To make them neutral, add a uniform charge density $+Z/V$ to them and $-Z/V$ to the B sublattice. The backgrounds cancel, and neither adds any dependence on $u$.

Near the B site the only charge that produces $\Phi$ locally is the uniform density, so Poisson's equation gives

$$\nabla^2\Phi=-\frac{4\pi Z}{V}.$$

Cubic symmetry divides this equally among three directions. Multiplying by the charge $Z$ gives

$$K_{\rm dip}=-\frac{4\pi Z^2}{3V}=-\frac{\pi Z^2}{6r^3}.$$

This is the Lorentz-field attraction between parallel dipoles $Zu$.

For $Z=4$ and $a=4$ Å, with the product of hartree and bohr equal to 14.40 eV Å, the value is $-(4\pi/3)(14.40)(16)/64=-15.08$ eV/Å$^2$. An Ewald sum over ions of charge $+2$, $+4$ and $-2$ agrees, giving $-15.081$ against $-15.079$.

### The repulsive term

Let $\phi(r)$ be an effective repulsion of one B–O bond, with the electrons held in the states of the undistorted crystal. For a shift along $z$, two bonds have lengths $r\mp u$, and together they contribute

$$\phi(r-u)+\phi(r+u)=2\phi+\phi''u^2+\dots$$

The other four have length $\sqrt{r^2+u^2}\simeq r+u^2/2r$, which adds $4\phi'u^2/2r$. Setting the sum of the quadratic terms equal to $\tfrac12K_{\rm rep}u^2$ gives

$$K_{\rm rep}=2\phi''+\frac{4\phi'}{r}.$$

For $\phi\propto e^{-r/\rho}$ we have $\phi'=-\phi/\rho$ and $\phi''=\phi/\rho^2$, hence

$$K_{\rm rep}=\frac{2\phi}{\rho^2}\left(1-\frac{2\rho}{r}\right).$$

Your argument can now be made precise. Let $Q=K_{\rm rep}/|K_{\rm dip}|$, which is proportional to $r^3(1-2\rho/r)e^{-r/\rho}$. Then

$$\frac{d\ln Q}{dr}=\frac3r+\frac{2\rho}{r(r-2\rho)}-\frac1\rho .$$

With $\rho=0.28$ Å this is $2.14+0.48-3.57=-0.95$ Å$^{-1}$ at $r=1.4$ Å. The two positive terms fall as $r$ rises, so the derivative is negative for all larger $r$. Compression down to 1.4 Å therefore raises $Q$ steadily, and $Q$ can pass through 1 only once. Without electronic softening, there is no return in this range.

### The electronic term

Let the electronic Hamiltonian be $H_0+uH_1$. The first-order energy vanishes by inversion symmetry. In second order, a filled state $v$ is lowered by mixing with empty states $c$. Mixing among filled states cancels in the sum, because each pair appears twice with opposite energy denominators. With two electrons per orbital and $N$ cells,

$$\Delta W=-\frac{2u^2}{N}\sum_{v,c}\frac{|\langle c|H_1|v\rangle|^2}{E_c-E_v},
\qquad
K_{\rm el}=-\frac4N\sum_{v,c}\frac{|\langle c|H_1|v\rangle|^2}{E_c-E_v}.$$

This part of the curvature cannot be positive. It grows in size when the squared coupling grows faster than the gaps.

For a concrete case, put a chain along each cubic axis with one filled O $2s$ orbital at energy $-D$ and one empty B $d$ orbital of $e_g$ type at $+D$. The chains are treated as independent, which is a simplification: a B ion has only two independent $e_g$ orbitals, not three. Sharing these two among the chains weakens the softening; with the parameters used below, it delays the return from 1.63 to about 1.55 Å. The hopping between neighbours is $t(r)$, with slope $t'=dt/dr<0$. When B moves up, the bond below it lengthens and the bond above it shortens:

$$t_1=t+t'u,\qquad t_2=t-t'u.$$

I keep only the linear change here; changes of $t$ at second order in $u$ are dealt with below. For wave number $k$ the band energies are $\pm\sqrt{D^2+|h|^2}$, with

$$|h|^2=t_1^2+t_2^2+2t_1t_2\cos ka=(t_1+t_2)^2-4t_1t_2\sin^2(ka/2).$$

Here $t_1+t_2=2t$ does not depend on $u$, and $t_1t_2=t^2-t'^2u^2$. Define

$$A^2=D^2+4t^2,\qquad m=\frac{4(t^2-t'^2u^2)}{A^2}.$$

The filled band holds two electrons per cell. Averaging its energy over $\theta=ka/2$ gives

$$W_{\rm ch}=-2A\,\frac2\pi\int_0^{\pi/2}\!\sqrt{1-m\sin^2\theta}\,d\theta=-\frac{4A}{\pi}\mathcal E(m),$$

where $\mathcal E$ is the complete elliptic integral of the second kind, and $\mathcal K$ below is that of the first kind. Use $d\mathcal E/dm=(\mathcal E-\mathcal K)/2m$ and $\delta m=-4t'^2u^2/A^2$:

$$\delta W_{\rm ch}=-\frac{4A}{\pi}\,\frac{\mathcal E-\mathcal K}{2m}\left(-\frac{4t'^2u^2}{A^2}\right)=-\frac{8t'^2u^2}{\pi A}\,\frac{\mathcal K-\mathcal E}{m}.$$

Since this equals $\tfrac12K_{\rm el}u^2$,

$$K_{\rm el}=-\frac{16t'^2}{\pi A}\,\frac{\mathcal K(m)-\mathcal E(m)}{m},\qquad m=\frac{4t^2}{A^2}.$$

Two limits show its behaviour:

- For $t\ll D$, $\mathcal K-\mathcal E\simeq\pi m/4$ and $A\simeq D$, so $K_{\rm el}\simeq-4t'^2/D$.
- For $t\gg D$, $A\simeq2t$, $\mathcal E\to1$ and $\mathcal K\to\ln(4A/D)$, so $K_{\rm el}\simeq-(8t'^2/\pi t)[\ln(8t/D)-1]$. The logarithm is the Peierls enhancement of a chain with a small gap.

I take $t\propto r^{-n}$ with $n=7/2$, so $t'=-nt/r$. In the weak-hopping limit $K_{\rm el}$ then grows as $r^{-9}$, far faster than the dipolar $r^{-3}$. The repulsive exponential has the fixed logarithmic slope $1/\rho=3.57$ Å$^{-1}$, whereas that of a power $r^{-9}$ is $9/r$, already 4.5 Å$^{-1}$ at 2 Å. The electronic term thus grows faster in relative terms from the start. Because it starts smaller, its absolute growth overtakes that of the repulsion only late in the compression. The steepening of $9/r$ brings this on earlier.

### Numbers

The parameters are round and lie roughly in the BaTiO$_3$ regime: $a=4.0$ Å at zero pressure, $D=12$ eV, and at $r=2$ Å a hopping of 3 eV and a repulsion of 1.28 eV per bond.

Pressure comes from a separate rough input, the Birch energy per cell $\tfrac98B_0V_0(x^{2/3}-1)^2$ with $x=V_0/V$ and $B_0=160$ GPa. Since $dx/dV=-x^2/V_0$, its volume derivative gives

$$P=\tfrac32B_0\left(x^{7/3}-x^{5/3}\right).$$

At $r=1.6$ Å the hopping is 6.55 eV. Then $t'=-3.5(6.55)/1.6=-14.3$ eV/Å, $A=\sqrt{144+4(6.55)^2}=17.8$ eV and $m=0.54$. The full formula gives $K_{\rm el}=-61.1$ eV/Å$^2$, and the sum over filled and empty states of a 60-cell ring gives the same. The weak-hopping estimate, $-4(14.3)^2/12\simeq-68$, is about 12% too large in size relative to the full value.

The stiffnesses in eV/Å$^2$ are:

| $r$ (Å) | $P$ (GPa) | $K_{\rm rep}$ | $K_{\rm dip}$ | $K_{\rm el}$ | $K$ |
|---|---|---|---|---|---|
| 2.0 | 0 | 23.5 | −15.1 | −8.9 | −0.5 |
| 1.9 | 34 | 32.9 | −17.6 | −14.0 | 1.3 |
| 1.8 | 95 | 46.0 | −20.7 | −22.4 | 2.9 |
| 1.7 | 208 | 63.9 | −24.6 | −36.6 | 2.8 |
| 1.6 | 412 | 88.6 | −29.5 | −61.1 | −2.0 |

The polar instability disappears at $r=1.97$ Å, about 7 GPa, and returns at $r=1.63$ Å, about 350 GPa. In the last step, from 1.7 to 1.6 Å, repulsion grows by a factor 1.39, the dipolar term by 1.20 and the electronic term by 1.67.

### Is the return really electronic?

One can hold each term fixed and look for zeros of $K$ between 2.1 and 1.4 Å. With $K_{\rm el}$ frozen at its 2 Å value, there is one zero, at 1.99 Å, and no return. With $K_{\rm dip}$ frozen instead, the return survives but is delayed from 1.63 to 1.49 Å. With no electronic term, and the repulsion refitted to keep $K$ at 2 Å, there is again a single zero. In this model the growth of electronic softening is therefore needed for the return within the range studied, and dipolar growth brings it on earlier.

That does not make the dipoles irrelevant. At 1.6 Å the short-range sum $K_{\rm rep}+K_{\rm el}$ is still $+27.4$ eV/Å$^2$. What has changed is that it has stopped rising: it was 27.3 at 1.7 Å. The dipolar term, which becomes 4.9 eV/Å$^2$ more negative over the same step, then tips the balance. "Electronically driven" here describes the change with pressure; it does not mean that the electrons alone overcome repulsion.

### From instability to a polar state

A negative $K$ says that the ion leaves the centre, but not where it stops. For a shift held along [001], write $W=\tfrac12Ku^2+\beta u^4$ with $\beta>0$. Setting $dW/du=0$ gives $u_0^2=-K/4\beta$, and substitution gives the well depth

$$W(0)-W(u_0)=\frac{K^2}{16\beta}=\frac{|K|u_0^2}{4}.$$

Minimizing the full model energy gives $u_0=0.133$ Å at $r=2$ Å and 0.082 Å at 1.6 Å. The estimate predicts depths of $0.49(0.133)^2/4=2.2$ meV and $2.03(0.082)^2/4=3.4$ meV per cell, matching the full calculation.

At the same length of shift, [111] lies lower: $-3.2$ against $-2.2$ meV at 2 Å, and $-6.8$ against $-3.4$ meV at 1.6 Å. So the [001] states are constrained states, not the model's ground states. At 2 Å the minimum along [111] lies at 0.185 Å and is 4.2 meV deep. At 1.6 Å the energy along [111] keeps falling out to at least 0.5 Å, where it is about 0.35 eV below the cubic value. Such shifts are too large for a linear change of the hopping, so the model shows that the cubic phase is unstable there but cannot give the size of the polar state. This low region at large shifts appears just before $K$ changes sign, so the return at 1.63 Å marks only the loss of stability against small shifts.

In the middle range, at $r=1.8$ Å, the energy was tested at 20 shifts from 0.02 to 0.40 Å along each of [001] and [111]. It stayed above the cubic value at all of them, so no deeper polar well was found there.

The electrons also add to the polarization. Put an O ion at the origin, with B neighbours at $r+u$ above and $r-u$ below. For weak hopping, an O electron has probability $(t+t'u)^2/4D^2$ on the upper B and $(t-t'u)^2/4D^2$ on the lower one. To first order in $u$ its mean position is

$$\bar x=\frac{(t+t'u)^2(r+u)-(t-t'u)^2(r-u)}{4D^2}\simeq\frac{(4tt'r+2t^2)u}{4D^2}.$$

With $t'=-nt/r$, two electrons of charge $-1$ add an effective charge

$$\delta Z=-\frac{2\bar x}{u}=\frac{(2n-1)t^2}{D^2}.$$

The electrons move against the ion, so their dipole adds to the ionic one. At 2 Å this estimate is $6(9)/144=0.38$; the full band gives 0.35, and 1.35 at 1.6 Å. This counts only the chain along the shift. Electrons that the other two chains place on B move with it and would lower $\delta Z$ by up to $2t^2/D^2$, which is 0.13 at 2 Å and 0.60 at 1.6 Å; I leave this out. With $1\,e/$Å$^2=1602$ µC/cm$^2$, the polarization $(Z+\delta Z)u_0/V$ is

$$\frac{4.35(0.133)}{64}\to14\ \mu{\rm C/cm^2},\qquad
\frac{5.35(0.082)}{32.8}\to21\ \mu{\rm C/cm^2}$$

at 2 and 1.6 Å. For these constrained [001] states it is larger at 1.6 Å although the shift is smaller: the effective charge is higher and the cell is smaller.

### How far can the model be trusted?

**Near-cancellation.** $K$ is a small difference of large terms. At 1.8 Å it is 6% of the repulsion. Lowering the repulsion by 7% at every distance would make $K$ negative at all five tabulated points, so they would show no cubic interval. Raising it by 3% would make $K$ positive at all five, removing the polar state at 2 Å and pushing the second sign change of $K$ below 1.6 Å. This sensitivity makes it plausible that different perovskites behave differently.

**Charge flow.** $K_{\rm dip}$ above uses the fixed charge $Z$. Replacing it by $Z+\delta Z$, and refitting the repulsion to keep $K$ at 2 Å, moves the return from about 350 to about 130 GPa. The loss moves from 7 to 10 GPa. This leaves out the lowering of $\delta Z$ by the other two chains, which would make the move smaller, and the further response of the electrons to the dipolar field.

**Curvature of the hopping.** A term $\tfrac12t''u^2$ in both hoppings changes the energy by $(dW_{\rm ch}/dt)\tfrac12t''u^2$, and so adds $(dW_{\rm ch}/dt)t''$ to the stiffness. This is $-10.9$ eV/Å$^2$ at 2 Å and $-64.7$ at 1.6 Å, larger in size than $K_{\rm el}$ itself. In the two chains across the shift the bonds lengthen by $u^2/2r$, which adds $2(dW_{\rm ch}/dt)t'/r$. Since $t''=n(n+1)t/r^2$, this is $-2/(n+1)=-4/9$ of the first term, or $+4.8$ and $+28.7$ eV/Å$^2$.

Both parts are present even when the electrons stay in the states of the undistorted crystal, so I have counted them in $K_{\rm rep}$. $K_{\rm el}$ holds only the response of the states. The exponential form is thus assumed for the sum, not for the bare repulsion. If only these changes of length are counted, the bare stiffness is $23.5+10.9-4.8=29.6$ eV/Å$^2$ at 2 Å and $88.6+64.7-28.7=124.6$ at 1.6 Å. It then grows by a factor 4.2 where $K_{\rm rep}$ grows by 3.8, so the bare repulsion would have to be somewhat steeper than $\phi$. For real $e_g$ orbitals, the hopping across the shift also weakens as the bond turns. That offsets more of the first term, so both bare values and the difference in growth become smaller.

A turning bond also mixes O $2s$ with the empty $t_{2g}$ orbitals of B, which the model leaves out. With all five $d$ orbitals at $+D$, this adds softening about half the size of $K_{\rm el}$: $-4.4$ eV/Å$^2$ at 2 Å and $-30$ at 1.6 Å. The weakening of the $e_g$ hopping by the same turning gives back most of it, $+4.0$ and $+23$ eV/Å$^2$. For weak hopping the two cancel, because the squared couplings of one bond to five degenerate $d$ orbitals add up to $t^2$ whatever its direction. If that stiffening stays inside the exponential $K_{\rm rep}$, and the repulsion is refitted (by 18%) to keep $K$ at 2 Å, the return moves to about 1.74 Å. If both effects of turning are counted explicitly, it lies at about 1.64 Å with almost no refit. The return survives, but its position depends on which orbitals are kept and on which terms the exponential is taken to stand for.

**Fluctuations.** Treating one cell as an independent oscillator about its [001] minimum, with a mass of 24 u (the reduced mass of Ti moving against three O), gives harmonic zero-point energies of 7 and 13 meV at 2 and 1.6 Å. Wells this shallow are far from harmonic: solving for the motion along [001] in the quartic well gives about 4 and 8 meV above the minimum. Letting A move with O, as the model does, raises the mass to 38 u and lowers these values to about 3 and 6 meV. They still exceed the [001] well depths of 2.2 and 3.4 meV, and the thermal energy at 300 K is 26 meV. At 1.6 Å this says nothing about the much lower energies at large [111] shifts. Ferroelectric order depends on coupling between cells, so this comparison does not give a transition temperature. It does show that a shallow static well is no proof of order, least of all at room temperature.

### Beside real perovskites

BaTiO$_3$ has an edge near 4.0 Å and a room-temperature polarization of roughly 25 µC/cm$^2$, so the model's 14 is of the right size but low. Its low-temperature polar axis is of [111] type, the direction the model also favours over [001] at equal shift. The effective charge of 4.35 is far from typical: calculated Born charges of Ti are near 7, and real dipolar forces are also screened by the electrons. The model also leaves out the mixing of O $2p$ with Ti $3d$ states, which in BaTiO$_3$ is already essential to the polar state at zero pressure and accounts for much of the large Born charge. Its agreement with BaTiO$_3$ near zero pressure therefore reflects the chosen parameters, not a full account of the cause.

Density functional calculations predict a return of polar instability in PbTiO$_3$ and BaTiO$_3$, for BaTiO$_3$ at pressures of the order of 100 GPa. The model's 350 GPa should not be set against that as a rival prediction, since charge flow alone moves it to 130 GPa. Real crystals also let the A and O ions move, and their oxygen octahedra can tilt. Tilts may compete with the polar shift or replace it, and this model cannot size that effect. A calculated instability of the cubic phase is therefore not yet an observed ferroelectric.

So keep your competition between dipoles and repulsion, but add the electronic response before extrapolating. Losing the polar state at moderate pressure does not fix the sign of $K$ at much higher pressure. The numerical output below gives the main values used here.

## Values computed for the example and the checks

```
inputs: D 12.0 eV, t(2 A) 3.0 eV, power 3.5
inputs: repulsion 1.28 eV per bond, range 0.28 A
inputs: B charge 4.0 e, bulk modulus 160.0 GPa
inputs: zero-pressure edge 4.0 A, mass 24.0 u
dipolar K at r=2 A: formula -15.079, Ewald -15.081 eV/A^2
electronic K at r=1.6 A: formula -61.143, state mixing -61.143 eV/A^2
r(A)  P(GPa)  t(eV)  K_rep  K_dip  K_el  K (eV/A^2)
2.00     0.0  3.000   23.51  -15.08   -8.92   -0.49
1.90    33.5  3.590   32.91  -17.59  -14.00    1.33
1.80    95.3  4.338   45.95  -20.68  -22.41    2.86
1.70   207.8  5.299   63.93  -24.55  -36.62    2.76
1.60   412.0  6.551   88.56  -29.45  -61.14   -2.03
polar state lost: r 1.972 A, edge 3.945 A, V/V0 0.959, P 7 GPa
polar state returns: r 1.627 A, edge 3.254 A, V/V0 0.538, P 345 GPa
zeros of K, r in A, searched from 2.1 down to 1.4:
  no electronic part, repulsion refitted: 1.982
  electronic part frozen at 2 A: 1.991
  dipolar part frozen at 2 A: 1.988, 1.487
  charge flow added, repulsion refitted: 1.962, 1.767
  pressures of the last line (GPa): 10.377, 125.631
polar state at r=2.0 A: shift 0.133 A, depth 2.18 meV per cell
  polarization 14.4 uC/cm2, flow charge 0.347 e
  local zero-point energy 6.6 meV
  energy at same shift along [111]: -3.21 meV
  hopping-curvature part inside repulsion: -10.85 eV/A^2
polar state at r=1.6 A: shift 0.082 A, depth 3.39 meV per cell
  polarization 21.4 uC/cm2, flow charge 1.347 e
  local zero-point energy 13.3 meV
  energy at same shift along [111]: -6.78 meV
  hopping-curvature part inside repulsion: -64.67 eV/A^2
thermal energy at 300 K: 25.9 meV
```
